# Why a stable polar mode condenses in hybrid improper ferroelectrics: a numerical check

```python
"""
Result under test: a polar mode of positive stiffness k acquires a nonzero
amplitude u = -g*Q1*Q2/k when two octahedral rotations Q1, Q2 coexist, and
they coexist only if their effective competition c - g^2/k is weak enough.

Energy per cell (eV), amplitudes in angstrom:
 F = k u^2/2 + a1 Q1^2/2 + b1 Q1^4/4 + a2 Q2^2/2 + b2 Q2^4/4
     + c Q1^2 Q2^2/2 + g u Q1 Q2 + bu u^4/4 + d (Q1^2+Q2^2) u^2/2
The last two terms are zero except where their effect is sized.
Parameters are round model values, not fitted to a compound; only the size
of the resulting polarization is comparable to that of Ca3Ti2O7.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize, minimize_scalar, brentq

BASE = dict(k=1.0, a1=-1.2, b1=1.0, a2=-1.6, b2=1.2, c=0.6, g=-0.4,
            bu=0.0, d=0.0)
CELL_VOLUME = 290.0                      # angstrom^3
MODE_CHARGE = 6.0                        # units of e
EPS_INF = 5.0                            # electronic permittivity
MASSES = np.array([30.0, 16.0, 16.0])    # amu, for u, Q1, Q2
TEMPERATURE = 300.0                      # K
STARTS = [(0.1, 1.5, 0.2), (-0.1, 0.2, 1.5), (0.1, 1.0, 1.0)]
TO_UC_CM2 = sc.e / 1e-20 * 100.0         # e/angstrom^2 to uC/cm^2


def energy(x, p):
    u, q1, q2 = x
    return (p["k"]*u**2/2 + p["a1"]*q1**2/2 + p["b1"]*q1**4/4
            + p["a2"]*q2**2/2 + p["b2"]*q2**4/4 + p["c"]*q1**2*q2**2/2
            + p["g"]*u*q1*q2 + p["bu"]*u**4/4
            + p["d"]*(q1**2 + q2**2)*u**2/2)


def ground_state(p, starts=STARTS):
    """Lowest minimum found numerically from the full energy."""
    runs = [minimize(energy, s, args=(p,), method="BFGS", jac="3-point",
                     options={"gtol": 1e-8}) for s in starts]
    best = min(runs, key=lambda r: r.fun)
    return best.x, best.fun


def predicted(p):
    """Closed formula: |u|, |Q1|, |Q2| if rotations coexist, else None."""
    ce = p["c"] - p["g"]**2/p["k"]
    det = p["b1"]*p["b2"] - ce**2
    n1 = -p["a1"]*p["b2"] + ce*p["a2"]
    n2 = -p["a2"]*p["b1"] + ce*p["a1"]
    if det > 0 and n1 > 0 and n2 > 0:
        q1, q2 = np.sqrt(n1/det), np.sqrt(n2/det)
        return np.array([abs(p["g"])*q1*q2/p["k"], q1, q2])
    return None


def hessian(x, p, h=1e-3):
    """Central finite differences of the full energy."""
    x, eye = np.array(x, float), np.eye(3)*h
    out = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            if i == j:
                out[i, i] = (energy(x+eye[i], p) - 2*energy(x, p)
                             + energy(x-eye[i], p))/h**2
            else:
                out[i, j] = (energy(x+eye[i]+eye[j], p)
                             - energy(x+eye[i]-eye[j], p)
                             - energy(x-eye[i]+eye[j], p)
                             + energy(x-eye[i]-eye[j], p))/(4*h**2)
    return out


def normal_modes(hess):
    """Squared angular frequencies (1/s^2) and mass-weighted vectors."""
    dyn = hess/np.sqrt(np.outer(MASSES, MASSES))
    return np.linalg.eigh(dyn*sc.e/1e-20/sc.atomic_mass)


def wavenumbers(hess):
    """cm^-1; a negative value stands for an imaginary frequency."""
    w2 = normal_modes(hess)[0]
    return np.sign(w2)*np.sqrt(abs(w2))/(2*np.pi*sc.c*100)


def polar_rms(hess, temperature):
    """Quantum harmonic rms of u in angstrom for one independent cell."""
    w2, vec = normal_modes(hess)
    w = np.sqrt(w2)
    factor = np.ones(3)
    if temperature > 0:
        factor = 1/np.tanh(sc.hbar*w/(2*sc.k*temperature))
    var = np.sum(vec[0]**2*sc.hbar/(2*w)*factor)/(MASSES[0]*sc.atomic_mass)
    return np.sqrt(var)*1e10


def polarization(u):
    return MODE_CHARGE*u/CELL_VOLUME*TO_UC_CM2


def fmt(values, digits=4):
    return " ".join(f"{v + 0.0:.{digits}f}" for v in values)


# Symmetry: translation and inversion select the allowed monomials.
translation, inversion = np.array([1, -1, -1]), np.array([-1, -1, 1])
probe = np.array([0.7, 1.1, 1.3])
allowed = {n: [] for n in range(1, 5)}
for powers in itertools.product(range(5), repeat=3):
    if 1 <= sum(powers) <= 4:
        value = np.prod(probe**np.array(powers))
        if all(np.isclose(np.prod((op*probe)**np.array(powers)), value)
               for op in (translation, inversion)):
            allowed[sum(powers)].append(powers)
assert allowed[1] == [] and allowed[3] == [(1, 1, 1)]
assert set(allowed[2]) == {(2, 0, 0), (0, 2, 0), (0, 0, 2)}
assert all(all(n % 2 == 0 for n in m) for m in allowed[4])

# Ground state of the example: numerical minimum against the formula.
x0, e0 = ground_state(BASE)
u0, q10, q20 = abs(x0)
assert np.allclose(abs(x0), predicted(BASE), atol=1e-5)
assert abs(x0[0] + BASE["g"]*x0[1]*x0[2]/BASE["k"]) < 1e-5
assert abs(e0 - (BASE["a1"]*q10**2 + BASE["a2"]*q20**2)/4) < 1e-6
c_eff = BASE["c"] - BASE["g"]**2/BASE["k"]
limit1 = BASE["b2"]*BASE["a1"]/BASE["a2"]
limit2 = BASE["b1"]*BASE["a2"]/BASE["a1"]

# Force on the polar mode at u = 0 and the energy it releases.
step = 1e-4
force = -(energy((step, q10, q20), BASE)
          - energy((-step, q10, q20), BASE))/(2*step)
assert abs(force - BASE["k"]*u0) < 1e-5
coupling = BASE["g"]*u0*q10*q20
elastic = BASE["k"]*u0**2/2
gain_fixed = energy((0, q10, q20), BASE) - e0
assert abs(gain_fixed - elastic) < 1e-6
assert abs(coupling + 2*elastic) < 1e-5
_, e_uncoupled = ground_state(dict(BASE, g=0.0))
field = force/MODE_CHARGE                # V/angstrom
held = minimize_scalar(lambda u: energy((u, q10, q20), BASE)
                       + MODE_CHARGE*field*u, bracket=(-0.3, 0.4))
assert abs(held.x) < 1e-5

# Curvatures: parent phase, single-rotation states, ground state.
q1_only = np.sqrt(-BASE["a1"]/BASE["b1"])
q2_only = np.sqrt(-BASE["a2"]/BASE["b2"])
h_parent = hessian((0, 0, 0), BASE)
h_q1 = hessian((0, q1_only, 0), BASE)
h_q2 = hessian((0, 0, q2_only), BASE)
h_min = hessian((u0, q10, q20), BASE)
assert h_parent[0, 0] > 0 and np.sum(np.linalg.eigvalsh(h_parent) < 0) == 2
assert np.all(np.linalg.eigvalsh(h_min) > 0)
for h_saddle in (h_q1, h_q2):
    assert np.sum(np.linalg.eigvalsh(h_saddle) < 0) == 1
barrier_q1_zero = energy((0, 0, q2_only), BASE) - e0
barrier_q2_zero = energy((0, q1_only, 0), BASE) - e0
relaxed_curvature = h_q2[1, 1] - h_q2[0, 1]**2/h_q2[0, 0]
assert abs(relaxed_curvature - (BASE["a1"] + c_eff*q2_only**2)) < 1e-5

# Where the Q2-only phase loses stability, and which pattern is soft.
threshold = brentq(lambda a: np.linalg.eigvalsh(
    hessian((0, 0, q2_only), dict(BASE, a1=a)))[0], -1.2, -0.1)
assert abs(threshold + c_eff*abs(BASE["a2"])/BASE["b2"]) < 1e-5
h_soft = hessian((0, 0, q2_only), dict(BASE, a1=threshold))
soft = np.linalg.eigh(h_soft)[1][:, 0]
soft_ratio = soft[0]/soft[1]
assert abs(soft_ratio + BASE["g"]*q2_only/BASE["k"]) < 1e-4
assert abs(h_soft[0, 0] - BASE["k"]) < 1e-5
below, _ = ground_state(dict(BASE, a1=threshold - 0.05))
above, _ = ground_state(dict(BASE, a1=threshold + 0.05))
assert abs(below[0]) > 0.05 and abs(above[0]) < 1e-4

# Four domains.
for s1, s2 in itertools.product((1, -1), repeat=2):
    xd, ed = ground_state(BASE, [(0.0, s1*1.0, s2*1.0)])
    assert np.allclose(xd, [s1*s2*u0, s1*q10, s2*q20], atol=1e-5)
    assert abs(ed - e0) < 1e-8

# Controls that switch the mechanism off or on.
x_nog, _ = ground_state(dict(BASE, g=0.0))
x_stable, _ = ground_state(dict(BASE, a1=1.2))
x_compete, _ = ground_state(dict(BASE, c=1.2))
x_help, _ = ground_state(dict(BASE, c=1.0))
x_help_nog, _ = ground_state(dict(BASE, c=1.0, g=0.0))
one_unstable = dict(BASE, a1=0.2, c=0.1, g=-0.8)
x_one, _ = ground_state(one_unstable)
for x in (x_nog, x_stable, x_compete, x_help_nog):
    assert abs(x[0]) < 1e-4
assert min(abs(x_nog[1:])) > 0.5 and min(abs(x_help_nog[1:])) < 1e-4
assert np.allclose(abs(x_help), predicted(dict(BASE, c=1.0)), atol=1e-4)
assert np.allclose(abs(x_one), predicted(one_unstable), atol=1e-4)
stiffness = [1.0, 2.0, 4.0, 8.0]
u_stiff = []
for k in stiffness:
    xs, _ = ground_state(dict(BASE, k=k))
    assert np.allclose(abs(xs), predicted(dict(BASE, k=k)), atol=1e-5)
    u_stiff.append(abs(xs[0]))

# Random parameters; near-degenerate sets are skipped because the
# minimizer converges poorly where a curvature almost vanishes.
rng = np.random.default_rng(7)
n_polar = n_nonpolar = 0
while n_polar + n_nonpolar < 60:
    p = dict(BASE, k=rng.uniform(0.5, 2), a1=-rng.uniform(0.5, 2),
             a2=-rng.uniform(0.5, 2), b1=rng.uniform(0.8, 1.6),
             b2=rng.uniform(0.8, 1.6), c=rng.uniform(-0.3, 2),
             g=rng.uniform(-0.8, 0.8))
    ce = p["c"] - p["g"]**2/p["k"]
    margins = (abs(p["a1"])*p["b2"] - ce*abs(p["a2"]),
               abs(p["a2"])*p["b1"] - ce*abs(p["a1"]))
    if ce < -0.8*np.sqrt(p["b1"]*p["b2"]) or min(np.abs(margins)) < 0.1:
        continue
    xr, _ = ground_state(p)
    if min(margins) > 0:
        assert np.allclose(abs(xr), predicted(p), atol=1e-3)
        n_polar += 1
    else:
        assert abs(xr[0]) < 1e-3 and min(abs(xr[1:])) < 1e-3
        n_nonpolar += 1
assert n_polar >= 10 and n_nonpolar >= 10

# Neglected effects, sized for the example.
quartic = dict(BASE, bu=1.0, d=0.3)
x_quartic, _ = ground_state(quartic)
k_dep = MODE_CHARGE**2*sc.e*1e10/(sc.epsilon_0*EPS_INF*CELL_VOLUME)
x_open, _ = ground_state(dict(BASE, k=BASE["k"] + k_dep))
p_open_si = MODE_CHARGE*sc.e*abs(x_open[0])*1e-10/(CELL_VOLUME*1e-30)
field_open = p_open_si/(sc.epsilon_0*EPS_INF)     # V/m
xo = abs(x_open)
slope = (energy((xo[0]+step, xo[1], xo[2]), BASE)
         - energy((xo[0]-step, xo[1], xo[2]), BASE))/(2*step)
assert abs(slope + MODE_CHARGE*field_open*1e-10) < 1e-5
rms_zero, rms_warm = polar_rms(h_min, 0), polar_rms(h_min, TEMPERATURE)
classical = np.sqrt(sc.k*3000/sc.e*np.linalg.inv(h_min)[0, 0])
assert abs(polar_rms(h_min, 3000)/classical - 1) < 0.01

print("k, a1, a2 (eV/A^2):", fmt([BASE[n] for n in ("k", "a1", "a2")], 2))
print("b1, b2, c (eV/A^4):", fmt([BASE[n] for n in ("b1", "b2", "c")], 2))
print(f"g (eV/A^3): {BASE['g']:.2f}")
print(f"cell volume (A^3): {CELL_VOLUME:.0f}; mode charge (e): {MODE_CHARGE:.0f}")
print("mode masses u, Q1, Q2 (amu):", fmt(MASSES, 0))
print("allowed cubic powers (u,Q1,Q2):", allowed[3])
print(f"effective competition c-g^2/k (eV/A^4): {c_eff:.3f}")
print("its two upper limits (eV/A^4):", fmt([limit1, limit2], 3))
print("ground state u, Q1, Q2 (A):", fmt([u0, q10, q20]))
print(f"polarization (uC/cm^2): {polarization(u0):.2f}")
print(f"force on u at u=0 (eV/A): {force:.4f}")
print(f"equivalent field (MV/cm): {field*100:.2f}")
print(f"ground-state energy (eV/cell): {e0:.4f}")
print(f"coupling energy (eV/cell): {coupling:.4f}")
print(f"elastic cost of u (eV/cell): {elastic:.4f}")
print(f"gain, rotations fixed (eV/cell): {gain_fixed:.4f}")
print(f"gain, rotations relaxed (eV/cell): {e_uncoupled-e0:.4f}")
print("rotations Q1, Q2 if g=0 (A):", fmt(abs(x_nog[1:])))
print("negative wavenumber = imaginary frequency")
print("parent modes (cm^-1):", fmt(wavenumbers(h_parent), 1))
print(f"parent polar curvature (eV/A^2): {h_parent[0, 0]:.3f}")
print("Q2-only modes (cm^-1):", fmt(wavenumbers(h_q2), 1))
print("ground-state modes (cm^-1):", fmt(wavenumbers(h_min), 1))
print(f"Q2 in Q2-only phase (A): {q2_only:.4f}")
print(f"Q1 curvature there, u clamped (eV/A^2): {h_q2[1, 1]:.4f}")
print(f"Q1 curvature there, u relaxed (eV/A^2): {relaxed_curvature:.4f}")
print(f"a1 at loss of stability (eV/A^2): {threshold:.4f}")
print(f"soft pattern u/Q1 at that point: {soft_ratio:.4f}")
print(f"polar curvature at that point (eV/A^2): {h_soft[0, 0]:.3f}")
print(f"barrier through Q1=0 (eV/cell): {barrier_q1_zero:.4f}")
print(f"barrier through Q2=0 (eV/cell): {barrier_q2_zero:.4f}")
print("stiffness k series (eV/A^2):", fmt(stiffness, 0))
print("u for that series (A):", fmt(u_stiff))
print("a1=+1.2: |u|,|Q1|,|Q2| (A):", fmt(abs(x_stable)))
print("c=1.2: |u|,|Q1|,|Q2| (A):", fmt(abs(x_compete)))
print("c=1.0: |u|,|Q1|,|Q2| (A):", fmt(abs(x_help)))
print("c=1.0, g=0: |u|,|Q1|,|Q2| (A):", fmt(abs(x_help_nog)))
print("a1=+0.2, c=0.1, g=-0.8: |u|,|Q1|,|Q2| (A):", fmt(abs(x_one)))
print(f"random sets: polar {n_polar}, nonpolar {n_nonpolar}")
print("added u^4, u^2Q^2 coefficients bu, d (eV/A^4):",
      fmt([quartic["bu"], quartic["d"]], 1))
print("u, Q1, Q2 with them (A):", fmt(abs(x_quartic)))
print(f"polarization with them (uC/cm^2): {polarization(abs(x_quartic[0])):.2f}")
print(f"electronic permittivity: {EPS_INF:.0f}")
print(f"depolarizing stiffness (eV/A^2): {k_dep:.3f}")
print("unscreened u, Q1, Q2 (A):", fmt(xo))
print(f"unscreened, ionic part of polarization (uC/cm^2): {polarization(xo[0]):.2f}")
print(f"unscreened internal field (MV/cm): {field_open/1e8:.2f}")
print(f"zero-point rms of u (A): {rms_zero:.3f}")
print(f"rms of u at {TEMPERATURE:.0f} K (A): {rms_warm:.3f}")
print(f"thermal energy at {TEMPERATURE:.0f} K (eV): {sc.k*TEMPERATURE/sc.e:.4f}")
print("all good")
```

Running it gives:

```
k, a1, a2 (eV/A^2): 1.00 -1.20 -1.60
b1, b2, c (eV/A^4): 1.00 1.20 0.60
g (eV/A^3): -0.40
cell volume (A^3): 290; mode charge (e): 6
mode masses u, Q1, Q2 (amu): 30 16 16
allowed cubic powers (u,Q1,Q2): [(1, 1, 1)]
effective competition c-g^2/k (eV/A^4): 0.440
its two upper limits (eV/A^4): 0.900 1.333
ground state u, Q1, Q2 (A): 0.3530 0.8552 1.0321
polarization (uC/cm^2): 11.70
force on u at u=0 (eV/A): 0.3530
equivalent field (MV/cm): 5.88
ground-state energy (eV/cell): -0.6455
coupling energy (eV/cell): -0.1246
elastic cost of u (eV/cell): 0.0623
gain, rotations fixed (eV/cell): 0.0623
gain, rotations relaxed (eV/cell): 0.0550
rotations Q1, Q2 if g=0 (A): 0.7559 1.0235
negative wavenumber = imaginary frequency
parent modes (cm^-1): -164.9 -142.8 95.2
parent polar curvature (eV/A^2): 1.000
Q2-only modes (cm^-1): -93.0 104.5 233.2
ground-state modes (cm^-1): 88.0 138.3 235.3
Q2 in Q2-only phase (A): 1.1547
Q1 curvature there, u clamped (eV/A^2): -0.4000
Q1 curvature there, u relaxed (eV/A^2): -0.6133
a1 at loss of stability (eV/A^2): -0.5867
soft pattern u/Q1 at that point: 0.4619
polar curvature at that point (eV/A^2): 1.000
barrier through Q1=0 (eV/cell): 0.1121
barrier through Q2=0 (eV/cell): 0.2855
stiffness k series (eV/A^2): 1 2 4 8
u for that series (A): 0.3530 0.1657 0.0802 0.0394
a1=+1.2: |u|,|Q1|,|Q2| (A): 0.0000 0.0000 1.1547
c=1.2: |u|,|Q1|,|Q2| (A): 0.0000 0.0000 1.1547
c=1.0: |u|,|Q1|,|Q2| (A): 0.1929 0.4407 1.0943
c=1.0, g=0: |u|,|Q1|,|Q2| (A): 0.0000 0.0000 1.1547
a1=+0.2, c=0.1, g=-0.8: |u|,|Q1|,|Q2| (A): 0.8497 0.8288 1.2816
random sets: polar 33, nonpolar 27
added u^4, u^2Q^2 coefficients bu, d (eV/A^4): 1.0 0.3
u, Q1, Q2 with them (A): 0.2141 0.8161 1.0226
polarization with them (uC/cm^2): 7.10
electronic permittivity: 5
depolarizing stiffness (eV/A^2): 4.493
unscreened u, Q1, Q2 (A): 0.0578 0.7762 1.0231
unscreened, ionic part of polarization (uC/cm^2): 1.92
unscreened internal field (MV/cm): 4.33
zero-point rms of u (A): 0.079
rms of u at 300 K (A): 0.172
thermal energy at 300 K (eV): 0.0259
all good
```
